Parallel first-order decomposition channels share one time constant

Q: I am modelling a precursor that falls apart in the hot gas by two parallel first-order channels. Channel 1 has k₁ = 39.3 s⁻¹ and channel 2 has k₂ = 6.59 s⁻¹. So product 1 should rise with a time constant 1/k₁ = 25.4 ms, and product 2 should trail behind with 1/k₂ = 152 ms. I plan to fit each product curve separately and read off its rate constant.

A: Where do the two constants come from?

Q: From the Arrhenius law with round model values: a prefactor of 10¹⁴ s⁻¹ for both channels, barriers of 3.2 and 3.4 eV, and 1300 K, where k_B T = 0.1120 eV. The ratio follows from the barrier difference:

k₂/k₁ = exp(−0.2/0.1120) = 0.168.

A: Then let us write the balance before fitting anything. Let N(t) be the amount of intact precursor, with N(0) = N₀, and let P₁ and P₂ be the amounts of the two products, both zero at the start. I count one molecule of product per decomposition event. I assume constant temperature and bath pressure, irreversible steps, products that do not react further, and precursor molecules that all have the same chance of reacting. What removes precursor?

Q: Both channels do.

A: So the two losses add:

dN/dt = −k₁N − k₂N = −KN, with K = k₁ + k₂.

Dividing by N and integrating from 0 to t gives ln(N/N₀) = −Kt, hence

N(t) = N₀ e^(−Kt).

Now write the formation rate of product 2.

Q: It is k₂ times the precursor that is left:

dP₂/dt = k₂N = k₂N₀ e^(−Kt).

The exponent contains K, not k₂.

A: Integrate it from zero. The integral of e^(−Ks) from s = 0 to t is (1 − e^(−Kt))/K, so

P₂(t) = N₀ (k₂/K)(1 − e^(−Kt)).

The same steps for product 1 give

P₁(t) = N₀ (k₁/K)(1 − e^(−Kt)).

The bracket is common to both. The channels differ in the factor in front, the yield Yᵢ = kᵢ/K. With more channels, K is the sum over all of them and the derivation is unchanged.

For your numbers K = 39.30 + 6.59 = 45.89 s⁻¹, so both products rise with 1/K = 21.8 ms. The yields are 39.30/45.89 = 85.6 % and 6.59/45.89 = 14.4 %.

Q: The common time is shorter than either of my two. And how can a slow channel finish quickly?

A: It is shorter because a second outlet can only speed up the emptying of the reservoir. As for finishing, channel 2 stops when the precursor is gone, and channel 1 has used up most of it. "Slow" describes the amount delivered per second. The time constant is the final amount divided by the initial rate:

(N₀k₂/K)/(N₀k₂) = 1/K.

The small k₂ appears in both the final amount and the initial rate, and cancels.

Two limits help. If k₂ is much smaller than k₁, then K ≈ k₁, and the minor product rises with practically the time constant of the major channel. If k₁ = k₂, both products rise with half the time constant that either channel would have alone.

Q: Yet product 2 does show up later on a detector. I would see product 1 first.

A: You would, if the detector has a fixed threshold. At 5 ms the amounts are 17.6 % and 2.95 % of N₀, and at 10 ms they are 31.5 % and 5.29 %. A threshold at 5 % of N₀ is therefore crossed by product 1 before 5 ms and by product 2 between 5 and 10 ms. That delay comes from the height of the curve. Divide each curve by its own final value and the two coincide. Equivalently,

P₂(t)/P₁(t) = k₂/k₁ = 0.168 at every t > 0.

If product 2 had its own longer time constant, this ratio would grow during the run.

Q: Could I keep my picture and just correct the yields? Say P₂ = N₀Y₂(1 − e^(−k₂t)), and likewise for product 1.

A: Your original version, with each product rising to N₀, ends with 2N₀ of product from N₀ of precursor. The corrected version ends with the right total, since Y₁ + Y₂ = 1. But look at the start. The precursor would be lost at the initial rate N₀(Y₁k₁ + Y₂k₂), and

Y₁k₁ + Y₂k₂ = (k₁² + k₂²)/K = (K² − 2k₁k₂)/K = K − 2k₁k₂/K.

That is 34.6 s⁻¹ instead of 45.9 s⁻¹, in conflict with the rate law you began with. The curves differ strongly too. At 20 ms, Kt = 0.918 and k₂t = 0.1318, so

rate law: P₂/N₀ = 14.36 % × (1 − e^(−0.918)) = 8.63 %
your version: P₂/N₀ = 14.36 % × (1 − e^(−0.1318)) = 1.77 %.

At 100 ms the values are 14.2 % and 6.9 %. The first curve has almost reached its plateau while the second is about halfway.

Q: I accept the algebra, but think of one molecule. If it leaves by channel 2, it must have waited for a process that takes 152 ms on average.

A: Give the molecule two independent random clocks, one per channel, and let the first to ring decide. Clock 2 rings between t and t + dt with probability k₂e^(−k₂t) dt. This counts only if clock 1 has not yet rung, which has probability e^(−k₁t). The product is

k₂ e^(−k₂t) e^(−k₁t) dt = k₂ e^(−Kt) dt.

Integrated over all t, this gives k₂/K, the chance of leaving by channel 2. To describe the molecules that did leave that way, divide by this chance:

k₂e^(−Kt)/(k₂/K) = K e^(−Kt).

The index 2 has disappeared, so the distribution of waiting times is the same for channel 1. Its mean follows by parts:

∫₀^∞ t K e^(−Kt) dt = [−t e^(−Kt)]₀^∞ + ∫₀^∞ e^(−Kt) dt = 0 + 1/K.

Q: So the 152 ms is the mean over all settings of clock 2, including those that never got to ring?

A: Yes. The long settings are the ones most likely to be beaten by clock 1. I drew two million pairs of such clocks with a random-number generator. All the channel 2 clocks together had a mean of 151.7 ms. Those that won, 14.3 % of the pairs, had a mean of 21.83 ms. The winning channel 1 clocks had a mean of 21.77 ms. The standard error for the channel 2 winners is the mean divided by the square root of their number, 21.8/√287 000 = 0.04 ms, so their mean agrees with 1/K = 21.79 ms.

Q: Does 1/k₂ ever appear as a measured time?

A: It does if channel 1 is closed. Then K = k₂, product 2 rises with 152 ms, and its yield is 100 %. Going the other way, double k₁ and hold k₂ fixed. K becomes 85.2 s⁻¹, the common time drops to 11.7 ms, and the yield of product 2 falls to 6.59/85.2 = 7.7 %. Product 2 now approaches its final amount sooner, and that amount is smaller, though nothing was done to its own channel. It does not cross a fixed threshold sooner: 5 % of N₀ is reached at 12.2 ms instead of 9.3 ms.

Q: Then my plan of fitting each curve separately would give K twice.

A: And if you called the second result k₂, it would be too large by the factor K/k₂ = 1/Y₂ ≈ 7. The remedy is to use both pieces of information. Take K from the rise of a primary product that does not react further, or from the decay of the precursor. Take the yields from the plateaus, as fractions of the initial precursor, and form

kᵢ = YᵢK.

Q: If I repeat the run at several temperatures, will the rise of product 2 at least give me its own barrier?

A: No, for the same reason. For a constant prefactor, dkᵢ/dT = kᵢEᵢ/(k_B T²). The apparent barrier from the rise constant is therefore

k_B T² d(ln K)/dT = (k₁E₁ + k₂E₂)/K = Y₁E₁ + Y₂E₂.

Here that is 0.8564 × 3.2 + 0.1436 × 3.4 = 3.23 eV for either product. The difference of the barriers sits in the product ratio. With constant prefactors A₁ and A₂,

ln(P₂/P₁) = ln(A₂/A₁) − (E₂ − E₁)/(k_B T),

so its slope against 1/T gives E₂ − E₁.

Q: Suppose I do measure two different rise times. What would that tell me?

A: That one of the assumptions has failed, or that the instrument treats the products differently. The most instructive failure is a precursor that is not one population. Let it have two forms with amounts u and v, each N₀/2 at the start. The first form feeds channel 1 with rate constant a = 2k₁, and the second feeds channel 2 with b = 2k₂. The factors of 2 make the initial formation rates aN₀/2 = k₁N₀ and bN₀/2 = k₂N₀, as before. The forms interconvert with rate constant w in each direction. In units where N₀ = 1,

du/dt = −(a + w)u + wv
dv/dt = wu − (b + w)v.

Q: How do I compare the product times without solving for the full curves?

A: Use mean appearance times. Product 1 forms at rate au, so its mean time is t₁ = U₁/U₀, where U₀ = ∫u dt and U₁ = ∫t u dt, both from 0 to ∞. In the same way t₂ = V₁/V₀. Integrating the two equations, with u and v going from 1/2 to 0, gives

(a + w)U₀ − wV₀ = 1/2
−wU₀ + (b + w)V₀ = 1/2.

The determinant is D = (a + w)(b + w) − w² = ab + w(a + b), and the solution is

U₀ = (b + 2w)/(2D), V₀ = (a + 2w)/(2D).

Next multiply the rate equations by t and integrate. By parts, ∫t (du/dt) dt = −U₀, so the same pair of equations holds for U₁ and V₁, with U₀ and V₀ on the right:

U₁ = [(b + w)U₀ + wV₀]/D, V₁ = [wU₀ + (a + w)V₀]/D.

The gap is t₂ − t₁ = (U₀V₁ − V₀U₁)/(U₀V₀). Its numerator is

U₀V₁ − V₀U₁ = [(a − b)U₀V₀ + w(U₀ − V₀)(U₀ + V₀)]/D.

Insert U₀ − V₀ = −(a − b)/(2D) and U₀ + V₀ = (a + b + 4w)/(2D):

U₀V₁ − V₀U₁ = (a − b)[(a + 2w)(b + 2w) − w(a + b + 4w)]/(4D³).

The square bracket is ab + 2w(a + b) + 4w² − w(a + b) − 4w² = D, so the numerator is (a − b)/(4D²). Dividing by U₀V₀ = (a + 2w)(b + 2w)/(4D²) leaves

t₂ − t₁ = (a − b)/[(a + 2w)(b + 2w)].

Q: With w = 0 that is 1/b − 1/a. My picture is right there!

A: It is right in kind for two separate reservoirs: each product has its own time constant, here 1/a ≈ 13 ms and 1/b ≈ 76 ms, half of the values you started with. The gap is then 63 ms, and each product has a yield of one half, because neither form can reach the other's channel. Exchange closes the gap: it is 20 ms for w = 10 s⁻¹, 1.1 ms for 100 s⁻¹ and 0.016 ms for 1000 s⁻¹. So "one population" means that the forms exchange much faster than they decompose. The yield of product 1, aU₀, then tends to a/(a + b) = k₁/K, as in the simple model.

Q: Are there other ways to get a genuinely late product?

A: Two schemes do it. First, the late species may be secondary. If product 2 itself decays with k_d = 10 s⁻¹, each molecule of the next product has waited 1/K on average as precursor and then 1/k_d as product 2. The mean is 21.8 + 100 = 121.8 ms. The extra time belongs to the second step.

Second, channel 2 may be reversible, with product 2 returning to precursor at rate constant r:

dN/dt = −KN + rP₂, dP₂/dt = k₂N − rP₂.

Trying solutions proportional to e^(−λt) gives (K − λ)(r − λ) − k₂r = 0. Since Kr − k₂r = k₁r, this is

λ² − (K + r)λ + k₁r = 0.

The roots add to K + r and multiply to k₁r. When r is much smaller than K, one root is close to K and the other close to k₁r/K. For r = 1 s⁻¹ the estimate is 0.856 s⁻¹ and the quadratic gives 0.854 s⁻¹. Over that second or so product 2 drains back, and finally everything has become product 1. So here it is product 1 that has a late part. A plateau read at 0.1 s would then not be a final yield.

Q: How close is the simple model to a real precursor?

A: The barriers are round model values, not those of a particular molecule. A real precursor with two such channels is dichlorosilane, SiH₂Cl₂, which can lose H₂ or HCl and leave a reactive silylene. I do not claim which loss is faster. Picture it at 10⁻⁶ Torr in 10 Torr of nitrogen, in a tube of 1 cm radius at 1300 K. That precursor pressure is far below those used for deposition, and was chosen to suppress reactions of the products with intact precursor. It is only 0.1 ppm of the gas, so traces of oxygen or water in the nitrogen can outnumber the precursor and may consume the silylenes. Suppose every hard-sphere encounter (diameter 0.5 nm) of a silylene with intact precursor led to reaction. With the silylene given the precursor's mass, the rate per silylene would be about 4 s⁻¹, or roughly 9 % of K. For H₂ at the same density and contact distance the encounter rate would be about five times higher, because H₂ moves faster. That is nearly half of K, so neglecting this reaction also requires that most such encounters do nothing. Both estimates grow in proportion to the precursor pressure, so at 10⁻³ Torr they would far exceed K and the simple scheme would have no such protection. A large gap between model and reality is in the kᵢ themselves. A prefactor of 10¹⁴ s⁻¹ with these barriers describes the high-pressure limit, where collisions keep up the supply of energetic molecules. At 10 Torr they cannot. The real constants can then be lower by well over a factor of ten. Channel 2, which needs the more energetic molecules, loses more than channel 1, so its yield can fall from 14 % to a few per cent or less. Secondary reactions could then outpace K even at 10⁻⁶ Torr, and the temperature slopes could lie well below the barriers. Nor need the slope of ln(P₂/P₁) then give E₂ − E₁, because the shortage of energetic molecules affects the two channels differently and changes with temperature. I keep 45.9 s⁻¹ and the two yields as model values. The length of the common time constant depends on K, but the fact that both products share it does not.

Q: And the tube wall? Hot surfaces decompose precursors.

A: They can, and the model has left this out so far. Let a fraction γ of the precursor's wall hits react. The hits per unit area and unit time are n v̄/4, with n the number of precursor molecules per volume and v̄ their mean speed, about 520 m/s here. A tube of radius R has surface 2/R per volume, so the wall rate constant is γv̄/(2R), reduced by diffusion to the wall, though only slightly if γ is small. For γ = 10⁻³, an assumed value, the formula gives 26 s⁻¹, and diffusion with a diffusivity of roughly 100 cm²/s lowers this to about 25 s⁻¹. If the reaction is first order, it is simply a third channel:

1/(45.9 + 25.0) s = 14.1 ms.

Provided the products themselves survive their wall hits, both gas-phase products now rise with 14.1 ms instead of 21.8 ms. A reactive silylene may well not survive: if one hit in ten removed it, its wall loss, then limited mainly by diffusion, would be several hundred s⁻¹, far above K. The stable partners, H₂ and HCl, are safer to follow, but only if no other reaction releases them. A surface that decomposes dichlorosilane or its silylenes may well do so, and so may silylenes that react with traces of water in the gas. The plateaus then no longer give the yields of the gas-phase channels. Without such release the yields drop to about 55 % and 9 %, and their ratio is still 0.168. The wall takes the remainder, 35 to 36 % depending on the diffusivity.

Q: What about temperature? My furnace is not perfect.

A: An error of +10 K raises K by 25 %, for both products alike. A spread is subtler. Let separate gas parcels keep their own temperatures, with a standard deviation of 10 K. A parcel contributes to product i with weight Yᵢ(T) and mean time 1/K(T), so

tᵢ = ⟨Yᵢ/K⟩/⟨Yᵢ⟩,

where the brackets average over parcels. Since E₂ > E₁, Y₂ grows with temperature, and product 2 draws more of its weight from the hot, fast parcels. Numerical averaging over a Gaussian spread gives 22.38 ms for product 1 and 22.31 ms for product 2. The product of the slower channel arrives 0.3 % earlier on average, the opposite of what you expected at the start. This holds for parcels that stay unmixed while the precursor decays; mixing shrinks the difference. In the narrow tube above, diffusion evens out the gas across the radius in about a millisecond, so such parcels would have to lie far apart along the tube or belong to different runs.

Q: So I fit one K to both curves, let the plateaus differ, and plot P₂/P₁ against time. If the ratio drifts, I look for a second population, a later step, a reverse reaction, an uneven or drifting temperature, or a fault in the sampling.

A: Yes, and quote k₂ as K times the yield of product 2, counted per initial precursor molecule and not as a share of the detected products.
